\section*{Emission rates between the Gamma and L valleys of GaAs}

\section{The problem}

In GaAs the lowest conduction-band minimum lies at the zone centre, $\Gamma$. Four equivalent L valleys lie higher by $\Delta=0.290$ eV. An electron can pass between $\Gamma$ and L by emitting an intervalley phonon of energy $\hbar\omega=0.028$ eV. All bands are parabolic. The density-of-states masses are $m_\Gamma=0.067$ and $m_L=0.220$, in units of the free-electron mass $m_0$. Each L valley is an ellipsoid with longitudinal mass $m_l=1.90$ and transverse mass $m_t=0.0749$.

Both directions of transfer have the same constant deformation field $D$ and the same phonon occupation $N$. Final states are empty and spin is conserved. The kinetic energy $E_f$ of the electron after the transfer, measured from the bottom of the valley it has reached, is the same in both cases.

Show that emission from $\Gamma$ into the L valleys is about 24 times faster than emission from L into $\Gamma$. For which $E_f$ can the comparison be made, and what does the ratio become if the two electrons have equal total energy instead?

\section{A tempting solution}

With a constant coupling, the golden rule makes the rate proportional to the density of final states. In a parabolic band this density varies as $m^{3/2}\sqrt{E_f}$. The energy $E_f$ is the same in both directions, so
\begin{equation}
\frac{W_{\Gamma\to L}}{W_{L\to\Gamma}}
=\left(\frac{0.220}{0.067}\right)^{3/2}
=(3.2836)^{3/2}=5.95 .
\end{equation}
There are four L valleys, but a density-of-states mass is a mass chosen to give the right number of states. The four valleys are therefore already inside the value 0.220, and another factor of 4 would count them twice. The ratio is about 6, and the number 24 must be a mistake.

\section{Where it fails}

The golden rule and the power $3/2$ are used correctly. The fault is the claim about what 0.220 contains. A density-of-states mass may describe one valley or a whole set of equivalent valleys, and the name does not say which. The ellipsoid masses decide the matter.

Near the bottom of one L valley, with $\mathbf k$ measured from that bottom,
\begin{equation}
E=\frac{\hbar^2}{2m_0}\left(\frac{k_l^2}{m_l}
+\frac{k_1^2+k_2^2}{m_t}\right).
\end{equation}
The surface of energy $E$ is an ellipsoid with semi-axes $\sqrt{2m_lm_0E}/\hbar$, $\sqrt{2m_tm_0E}/\hbar$ and again $\sqrt{2m_tm_0E}/\hbar$. Its volume is $4\pi/3$ times their product:
\begin{equation}
\Omega(E)=\frac{4\pi}{3}\,
\frac{(2m_0E)^{3/2}\,(m_lm_t^2)^{1/2}}{\hbar^3}.
\end{equation}
A sphere belonging to an isotropic mass $m$ has the same volume if $m^{3/2}=(m_lm_t^2)^{1/2}$. The mass that counts the states of one valley is therefore
\begin{equation}
m=(m_lm_t^2)^{1/3}
=(1.90\times0.0749^2)^{1/3}=0.220 .
\end{equation}
This is the given mass, so 0.220 describes one valley. A mass $M$ holding all four would have to satisfy $M^{3/2}=4m_L^{3/2}$, which gives
\begin{equation}
M=4^{2/3}m_L=0.554 .
\end{equation}
Either convention works if it is kept throughout: 0.220 with a factor of 4, or 0.554 without it. The tempting solution takes the mass from the first convention and the valley count from the second.

The number four also needs a reason. The L points lie where the eight $\langle111\rangle$ directions meet the zone boundary, and half of an ellipsoid lies inside the zone at each. Opposite points differ by a reciprocal lattice vector and are the same point of the crystal's band structure. Eight halves make four whole valleys.

\section{The correct solution}

\subsection{Energy conservation}

Emission removes $\hbar\omega$ from the electron. Let $E_\Gamma$ and $E_L$ be the initial kinetic energies, each measured from the bottom of its own valley. With energies counted from the $\Gamma$ minimum,
\begin{align}
\Gamma\to L:&\quad E_\Gamma=\Delta+E_f+\hbar\omega,\\
L\to\Gamma:&\quad \Delta+E_L=E_f+\hbar\omega .
\end{align}
The second line gives $E_L=E_f+\hbar\omega-\Delta$. A kinetic energy cannot be negative, so
\begin{equation}
E_f\ge\Delta-\hbar\omega=0.262\ \text{eV}.
\label{eq:threshold}
\end{equation}
An electron leaving L always arrives high in the $\Gamma$ valley. Below this value of $E_f$ there is no L-to-$\Gamma$ emission to compare with.

\subsection{The matrix element}

Take a crystal of volume $V$ and mass density $\rho$. For one vibrational mode the displacement is
\begin{equation}
u(\mathbf r)=s\left(a\,e^{i\mathbf q\cdot\mathbf r}
+a^\dagger e^{-i\mathbf q\cdot\mathbf r}\right),
\end{equation}
where $a$ and $a^\dagger$ remove and add one phonon. The length $s$ follows from the energy. In a state with $n$ phonons the mean of $u^2$ is $s^2\langle aa^\dagger+a^\dagger a\rangle=s^2(2n+1)$, because the terms in $aa$ and $a^\dagger a^\dagger$ have zero expectation value. A harmonic oscillator holds half its energy as potential energy, so
\begin{equation}
\tfrac12\rho V\omega^2s^2(2n+1)
=\tfrac12\,\hbar\omega\left(n+\tfrac12\right)
=\tfrac14\hbar\omega(2n+1).
\end{equation}
Cancelling $2n+1$ gives $s^2=\hbar/(2\rho V\omega)$.

The deformation field $D$ converts displacement into electronic coupling energy. Emission uses $a^\dagger$, for which $|\langle n+1|a^\dagger|n\rangle|^2=n+1$. The thermal average replaces $n$ by $N=1/(e^{\hbar\omega/k_BT}-1)$:
\begin{equation}
|M|^2=\frac{\hbar D^2}{2\rho V\omega}\,(N+1).
\label{eq:matrix}
\end{equation}

The two directions share the same $|D|^2$ for a reason. Summed over modes, a coupling linear in the displacement is $\sum_{\mathbf q}B_{\mathbf q}\,s\,(a_{\mathbf q}+a^\dagger_{-\mathbf q})$, where $B_{\mathbf q}$ acts on the electron. The Hermitian conjugate of the bracket is the same bracket with $\mathbf q$ replaced by $-\mathbf q$. The whole sum is Hermitian if $B_{\mathbf q}^\dagger=B_{-\mathbf q}$. Suppose emission from $\Gamma$ to L uses $B_{\mathbf q}$. Emission back from L to $\Gamma$ has the opposite momentum transfer and uses $B_{-\mathbf q}$, and
\begin{equation}
|\langle\Gamma|B_{-\mathbf q}|L\rangle|
=|\langle\Gamma|B_{\mathbf q}^\dagger|L\rangle|
=|\langle L|B_{\mathbf q}|\Gamma\rangle| .
\end{equation}
This equality holds for one pair of electron states. Using one constant $D$ for all pairs is the further assumption made in the problem.

\subsection{Counting final states}

Each allowed $\mathbf k$ occupies a volume $(2\pi)^3/V$. The number of states per unit crystal volume below energy $E$, for one valley and one spin, is
\begin{equation}
\frac{\Omega(E)}{(2\pi)^3}
=\frac{4\pi}{3}\,\frac{(2mm_0E)^{3/2}}{8\pi^3\hbar^3}
=\frac{(2mm_0E)^{3/2}}{6\pi^2\hbar^3}.
\end{equation}
Differentiation brings down a factor $3/2$:
\begin{equation}
g(E)=\frac{(2mm_0)^{3/2}\sqrt E}{4\pi^2\hbar^3}.
\label{eq:dos}
\end{equation}
There is no factor 2 for spin, since the transition conserves it. The direction of the ellipsoid's axis does not appear, so all four L valleys contribute equally.

\subsection{The rate and the ratio}

Let $Z$ be the number of destination valleys. Since $|M|^2$ is the same for every final state, it comes out of the golden-rule sum:
\begin{align}
W&=\frac{2\pi}{\hbar}\sum_{\text{final}}|M|^2\,
\delta(E_{\mathbf k}-E_f)\\
&=\frac{2\pi}{\hbar}\,\frac{\hbar D^2(N+1)}{2\rho V\omega}\,
V Z\,g(E_f)\\
&=\frac{\pi D^2(N+1)}{\rho\omega}\,Z\,g(E_f).
\label{eq:rate}
\end{align}
The volume cancels: a larger crystal has more final states, each coupled more weakly.

For $\Gamma\to L$ we have $Z=4$ and $m=m_L$. For $L\to\Gamma$ we have $Z=1$ and $m=m_\Gamma$, whichever L valley the electron starts from. In the quotient the prefactor of (\ref{eq:rate}) and the common factor $\sqrt{E_f}$ cancel:
\begin{equation}
\boxed{\frac{W_{\Gamma\to L}}{W_{L\to\Gamma}}
=4\left(\frac{m_L}{m_\Gamma}\right)^{3/2}
=4\times5.950=23.8}
\label{eq:ratio}
\end{equation}
The heavier mass supplies a factor of about 6 and the number of valleys supplies 4. Within this model the ratio depends neither on $D$ nor on temperature at fixed masses. It is also the same for every $E_f$ allowed by (\ref{eq:threshold}).

\section{Numbers at one final energy}

Take $E_f=0.300$ eV, a little above the threshold. The initial kinetic energies are
\begin{align}
E_\Gamma&=0.290+0.300+0.028=0.618\ \text{eV},\\
E_L&=0.300+0.028-0.290=0.038\ \text{eV}.
\end{align}
The comparison is between a very energetic $\Gamma$ electron and an L electron near the bottom of its valley.

For the rates, take $D=1.0\times10^9$ eV/cm, $\rho=5.32$ g/cm$^3$ and a lattice temperature of 300 K. Then $\omega=4.254\times10^{13}$ rad/s and $N+1=1.512$. Equation (\ref{eq:dos}) gives $3.235\times10^{19}$ states per eV and cm$^3$ in the $\Gamma$ valley and $1.925\times10^{20}$ in one L valley. With 1 eV $=1.602\times10^{-12}$ g\,cm$^2$/s$^2$, equation (\ref{eq:rate}) becomes
\begin{align}
W_{\Gamma\to L}&=\frac{\pi(10^9)^2(1.512)(4)(1.925\times10^{20})
(1.602\times10^{-12})}{(5.32)(4.254\times10^{13})}\ \text{s}^{-1}
\nonumber\\
&=2.59\times10^{13}\ \text{s}^{-1},\\
W_{L\to\Gamma}&=\frac{\pi(10^9)^2(1.512)(3.235\times10^{19})
(1.602\times10^{-12})}{(5.32)(4.254\times10^{13})}\ \text{s}^{-1}
\nonumber\\
&=1.09\times10^{12}\ \text{s}^{-1}.
\end{align}
The corresponding mean times are 39 fs and 919 fs, each for its own process acting alone.

The state counting can be tested without (\ref{eq:dos}). The golden-rule sum was carried out over a cubic grid of $\mathbf k$ points with spacing 0.035 nm$^{-1}$. The delta function was replaced by a Gaussian of standard deviation 0.02 eV, and the four L ellipsoids were tilted along their own $\langle111\rangle$ axes. At 0.30 eV the sums give $2.588\times10^{13}$ and $1.087\times10^{12}$ s$^{-1}$. At 0.40 eV they give $2.989\times10^{13}$ and $1.256\times10^{12}$ s$^{-1}$. Both rates grow with energy, while their ratio is 23.80 in both cases. Other grid spacings and Gaussian widths move this ratio by up to about 0.2. The sum tests the state count of one valley; the number of valleys is put in from the zone geometry.

\section{Equal total energy}

Now let both electrons start with the same total energy $E$, measured from the $\Gamma$ minimum. After emission the kinetic energy is $E-\Delta-\hbar\omega$ in L but $E-\hbar\omega$ in $\Gamma$. The square roots in (\ref{eq:dos}) no longer cancel:
\begin{equation}
\frac{W_{\Gamma\to L}(E)}{W_{L\to\Gamma}(E)}
=4\left(\frac{m_L}{m_\Gamma}\right)^{3/2}
\sqrt{\frac{E-\Delta-\hbar\omega}{E-\hbar\omega}} .
\end{equation}
At $E=0.618$ eV the final energies are 0.300 eV in L and 0.590 eV in $\Gamma$, so the ratio is
\begin{equation}
23.80\sqrt{\frac{0.300}{0.590}}=17.0 .
\end{equation}
The ratio falls to zero as $E$ approaches $\Delta+\hbar\omega=0.318$ eV from above, where the L valleys offer no final states. It tends to 23.8 when $E$ is much larger than $\Delta$, although a parabolic band cannot be trusted that far up. The number 24 is thus tied to equal final kinetic energy.

\section{Is this consistent with equilibrium?}

A ratio of 24 may seem to drive electrons into L even in thermal equilibrium. It does not, because the two emission processes are not inverses of each other. The inverse of emission from $\Gamma$ to L is absorption from L to $\Gamma$, whose rate contains $N$ instead of $N+1$.

Consider $\Gamma$ electrons of total energy $E$ that reach L at total energy $E-\hbar\omega$. Write $g_\Gamma$ and $g_L$ for the one-valley densities at these two energies. For a dilute electron gas, the flows from $\Gamma$ to L and back are proportional to
\begin{align}
\text{emission:}&\quad g_\Gamma\,e^{-E/k_BT}\,(N+1)\,4g_L,\\
\text{absorption:}&\quad 4g_L\,e^{-(E-\hbar\omega)/k_BT}\,N\,g_\Gamma .
\end{align}
From the formula for $N$ it follows that $N/(N+1)=e^{-\hbar\omega/k_BT}$, so the two flows are equal. The factor $4g_L$ appears once as a number of destinations and once as a number of starting states. The ratio 24 compares rates per electron. It is not a ratio of populations.

\section{How far the model can be trusted for GaAs}

The masses, the valley height and the phonon energy are rough values in the range of room-temperature GaAs; $m_t$ was adjusted to make $m_L$ equal 0.220. The field $D$ is a round value chosen for illustration. Each rate varies as $D^2$, so halving $D$ lengthens both times by a factor of 4 and leaves their ratio unchanged.

The bands of real GaAs are not parabolic at these energies. A common correction is $E(1+\alpha E)=\hbar^2k^2/(2mm_0)$. The number of states below $E$ then varies as $[E(1+\alpha E)]^{3/2}$, and differentiation multiplies the parabolic density by
\begin{equation}
F=(1+2\alpha E)\sqrt{1+\alpha E}.
\end{equation}
With rough values $\alpha=0.60$ eV$^{-1}$ in $\Gamma$ and 0.50 eV$^{-1}$ in L, the factors at 0.300 eV are 1.477 and 1.394. The rate into $\Gamma$ rises by 48 per cent and the rate into L by 39 per cent, but the ratio becomes $23.80\times1.394/1.477=22.5$. Correcting the $\Gamma$ valley alone would give $23.80/1.477=16.1$, so the small net change rests on similar corrections in both valleys, and that similarity is not assured. A local empirical-pseudopotential band structure of GaAs, itself only rough, gives factors near 1.7 in $\Gamma$ and 1.2 in L at this energy, which would bring the ratio down to about 17. The accompanying change in the overlap of the wave functions is left out, and it is not negligible. Suppose the coupling acts only between the s-like parts of the states, whose weight in a two-band model is $(1+\alpha E)/(1+2\alpha E)$. The ratio of 22.5 found with the two rough values of $\alpha$ then falls to about 18, because the initial $\Gamma$ electron has much more kinetic energy than the initial L electron. With the pseudopotential densities and overlaps the corresponding figure is about 14. The L valley also gives a warning of its own: at 0.300 eV its long semi-axis is 3.87 nm$^{-1}$, which is 0.40 of the distance from $\Gamma$ to L. A parabola is doubtful over such a range.

Two other neglected effects, blocking at moderate electron density and lifetime broadening, change the number of available final states only slightly. For $10^{17}$ electrons per cm$^3$, all placed in $\Gamma$ and treated as a dilute gas, the occupation of a $\Gamma$ state at 0.300 eV is about $2\times10^{-6}$ at 300 K. It is about 0.002 at an electron temperature of 3000 K. Blocking by occupied states therefore slows L-to-$\Gamma$ emission by about 0.2 per cent in the hot case. It grows with density, to about 2 per cent for hot electrons at $10^{18}$ cm$^{-3}$ and to between 13 and 29 per cent at $10^{19}$ cm$^{-3}$, where it can no longer be neglected. Emission into L and into the X valleys considered below empties the initial $\Gamma$ state at a combined rate of $7.6\times10^{13}$ s$^{-1}$. Multiplied by $\hbar$, this rate gives an energy blur of about 50 meV. Averaging $\sqrt{E}$ over a Lorentzian of that full width changes it by 0.09 per cent. Phonon absorption and the decay of the final L state add to the blur. With the same $D$ and $\hbar\omega$ for all intervalley transfers, they raise the width to about 130 meV and the change to about 0.6 per cent. That change is small, but the blur itself is more than four times the phonon energy. The golden rule assumes weak coupling, so with this $D$ the rate out of $\Gamma$, and with it the ratio, is only a lowest-order estimate.

Competing processes matter more, though they do not enter the ratio of the two named rates. At 0.618 eV a $\Gamma$ electron can also reach the three X valleys, taken here at 0.48 eV with a one-valley mass of 0.58. With the same $D$ and $\hbar\omega$, which is a rough assumption, that emission is 1.9 times as fast as emission into L. The factor depends strongly on the X mass: ellipsoid masses of 1.3 and 0.23 would give a one-valley mass of 0.41 and a factor of only 1.15. Again with the same $D$ and $\hbar\omega$, an L electron at 0.038 eV emits a phonon into another L valley 3.3 times as often as it emits one into $\Gamma$. Counting phonon absorption at 300 K as well, transfer to another L valley is about 4.5 times as fast as return to $\Gamma$. The figure of 3.3 is sensitive to the inputs, because the electron arrives only 0.010 eV above the valley bottom. Polar-optical scattering within a valley, left out of all these estimates, adds roughly $7\times10^{12}$ to $8\times10^{12}$ s$^{-1}$ for each of the two initial states at 300 K; for the L electron this is as large as all its transfers to $\Gamma$ and to the other L valleys together. The times of 39 fs and 919 fs are therefore not the total lifetimes of the two states.

The numerical output lists the main values used above.

\section*{Computed values}
\begin{verbatim}
Gamma mass 0.067 m0; one-L-valley mass 0.220 m0
L longitudinal, transverse mass: 1.90, 0.0749 m0
Number of L valleys: 4
L height above Gamma: 0.290 eV
Phonon energy: 0.028 eV; temperature: 300 K
D: 1.0e+09 eV/cm; density: 5.32 g/cm3
Phonon angular frequency: 4.254e+13 rad/s
Phonon occupation N: 0.5118; N+1: 1.5118
Oscillator result for N+1: 1.5118
Common final kinetic energy: 0.300 eV
Lowest final energy, L->Gamma: 0.262 eV
Initial kinetic energy in Gamma: 0.618 eV
Initial kinetic energy in L: 0.038 eV
g Gamma, per spin: 3.235e+19 /(eV cm3)
g one L, per spin: 1.925e+20 /(eV cm3)
Mass ratio: 3.2836; power 3/2: 5.950
Rate ratio from formula: 23.80
Gamma->L rate: 2.589e+13 1/s; time: 38.6 fs
L->Gamma rate: 1.088e+12 1/s; time: 919.2 fs
k-sum at 0.30 eV: Gamma->L 2.588e+13 1/s
  L->Gamma 1.087e+12 1/s; ratio 23.80
k-sum at 0.40 eV: Gamma->L 2.989e+13 1/s
  L->Gamma 1.256e+12 1/s; ratio 23.80
Ratio at equal total energy 0.618 eV: 16.97
  L->Gamma final energy there: 0.590 eV
Ratio if 0.22 held all four valleys: 5.95
Combined mass of four L valleys: 0.554 m0
Nonparabolicity Gamma, L: 0.60, 0.50 1/eV
State-density factors Gamma, L: 1.477, 1.394
Ratio, both nonparabolic: 22.46
Ratio, only Gamma nonparabolic: 16.11
X height: 0.48 eV; mass: 0.58 m0; valleys: 3
Gamma->X final energy: 0.110 eV; rate: 5.034e+13 1/s
Gamma->X over Gamma->L rate: 1.94
L->other L final energy: 0.010 eV; rate: 3.545e+12 1/s
L->other L over L->Gamma rate: 3.26
Gamma lifetime width: 50.2 meV
Broadening change of sqrt(E): 0.087 %
Electron density for blocking: 1.0e+17 cm^-3
Gamma occupation at 300 K: 2.10e-06
Gamma occupation at 3000 K: 2.28e-03
L long semi-axis: 3.87 1/nm
Gamma-L distance: 9.63 1/nm (a = 0.565 nm)
Semi-axis over Gamma-L distance: 0.40
\end{verbatim}
